# Composite Hammett ρ and the sign of the curvature

A Hammett plot shows the logarithm of a rate constant against a substituent constant $\sigma$. For parallel one-step paths, its slope is a weighted mean of the path slopes. For a single chain of steps, it is a weighted mean of effective step slopes, which include the earlier equilibria. In both cases the curvature is $\ln 10$ times the variance of these slopes, with a sign that is positive for the parallel paths and negative for the steps in series. This page derives both statements, combines them, and applies them to a model of the solvolysis of 1-arylethyl chlorides.

## 1. Premises and conventions

- $\log$ is the logarithm to base 10 and $\ln$ the natural logarithm. Their ratio is $\ln 10 =$ 2.303. Inside a logarithm, every rate constant is divided by its unit.
- Temperature, solvent and all concentrations that enter a pseudo-first-order constant are the same for every substituent.
- Every elementary rate constant is log-linear in one common substituent constant:

$$\log k_i(\sigma)=c_i+\rho_i\,\sigma .$$

- The numbers $c_i$ and $\rho_i$ do not depend on $\sigma$. A positive $\rho_i$ means that $k_i$ grows with $\sigma$.
- The apparent value is the local slope of the observed constant $k$:

$$\rho_{\rm app}(\sigma)=\frac{d\log k}{d\sigma}.$$

- "Concave up" means $d\rho_{\rm app}/d\sigma>0$, and "concave down" means $d\rho_{\rm app}/d\sigma<0$.

Since $k_i=10^{c_i+\rho_i\sigma}$, differentiation gives the relation used throughout:

$$\frac{dk_i}{d\sigma}=(\ln 10)\,\rho_i\,k_i .$$

## 2. Parallel paths

Let a reactant disappear by several first-order or pseudo-first-order paths. All of them draw on the same reactant concentration, so their rates add and

$$k=\sum_i k_i .$$

Define the share of path $i$ in the total rate as $w_i=k_i/k$. The shares are positive and sum to 1.

**Slope.** Differentiate $\log k=\ln k/\ln 10$:

$$\rho_{\rm app}=\frac{1}{k\ln 10}\sum_i\frac{dk_i}{d\sigma}
=\frac1k\sum_i\rho_i k_i=\sum_i w_i\rho_i .$$

The apparent slope is the mean of the path slopes, weighted by rate.

**Change of the shares.** From $\ln w_i=\ln k_i-\ln k$ it follows that

$$\frac{dw_i}{d\sigma}=(\ln 10)\,w_i\,(\rho_i-\rho_{\rm app}).$$

A path whose slope exceeds the mean gains share as $\sigma$ rises.

**Curvature.** The $\rho_i$ are constants, so only the shares are differentiated:

$$\frac{d\rho_{\rm app}}{d\sigma}=\sum_i\rho_i\frac{dw_i}{d\sigma}
=(\ln 10)\Big(\sum_i w_i\rho_i^2-\rho_{\rm app}\sum_i w_i\rho_i\Big).$$

The second sum equals $\rho_{\rm app}$. The bracket is therefore the mean square minus the squared mean, which is the variance with weights $w_i$:

$$\boxed{\frac{d\rho_{\rm app}}{d\sigma}=+(\ln 10)\,\mathrm{Var}_w(\rho)\ \ge 0}$$

Equality holds when all $\rho_i$ are equal. Otherwise the plot is concave up.

## 3. Steps in series

### The rate constant of a chain

Consider the chain $A_0\rightleftharpoons A_1\rightleftharpoons\dots\rightleftharpoons A_n$. Step $j$ has the forward constant $k_j$ and the reverse constant $k_{-j}$, both first-order or pseudo-first-order. The intermediates $A_1,\dots,A_{n-1}$ are in a steady state, so one net rate $J$ per volume passes through every step:

$$J=k_j\,[A_{j-1}]-k_{-j}\,[A_j],\qquad j=1,\dots,n .$$

Let $K_j=k_j/k_{-j}$, and let $P_j=K_1K_2\cdots K_j$ with $P_0=1$. Introduce scaled concentrations $a_j=[A_j]/P_j$. Because $k_{-j}P_j=k_jP_{j-1}$, the rate of step $j$ becomes

$$J=k_jP_{j-1}\,(a_{j-1}-a_j)=\kappa_j\,(a_{j-1}-a_j),\qquad \kappa_j=k_jP_{j-1}.$$

Solve for the differences and add them. The intermediate terms cancel in pairs:

$$a_0-a_n=J\sum_{j=1}^n\frac1{\kappa_j}.$$

If the product does not return, then $J=k_n[A_{n-1}]=\kappa_n a_{n-1}$ for the last step. This is the same relation with $a_n=0$. Since $a_0=[A_0]$, the constant defined by $J=k[A_0]$ obeys

$$\frac1k=\sum_{j=1}^n\frac1{\kappa_j}.$$

Each $1/\kappa_j$ acts as a resistance, and resistances in series add.

### Which slopes enter the mean

The quantity in the sum is $\kappa_j$. It contains the equilibrium constants of all earlier steps, so its slope is in general not the slope of the elementary constant $k_j$. Taking the logarithm of $\kappa_j=k_jP_{j-1}$ and differentiating gives

$$\tilde\rho_j=\frac{d\log\kappa_j}{d\sigma}=\rho_j+\sum_{m=1}^{j-1}(\rho_m-\rho_{-m}).$$

This is a constant, so every $\kappa_j$ is log-linear too. For two steps the effective slopes are $\tilde\rho_1=\rho_1$ and $\tilde\rho_2=\rho_1-\rho_{-1}+\rho_2$.

### Slope and curvature

Define the share of step $j$ in the total resistance as $f_j=k/\kappa_j$. These shares are positive and sum to 1. From $\log k=-\log\sum_j(1/\kappa_j)$,

$$\rho_{\rm app}=-\frac{k}{\ln 10}\sum_j\frac{d}{d\sigma}\frac{1}{\kappa_j}
=k\sum_j\frac{\tilde\rho_j}{\kappa_j}=\sum_j f_j\tilde\rho_j .$$

The apparent slope is again a weighted mean, now weighted by resistance. A step with a share near 1 is rate-limiting.

From $\ln f_j=\ln k-\ln\kappa_j$,

$$\frac{df_j}{d\sigma}=-(\ln 10)\,f_j\,(\tilde\rho_j-\rho_{\rm app}).$$

The sign is opposite to that in section 2: a step that speeds up more than the average loses resistance. Multiplying by $\tilde\rho_j$ and summing gives

$$\boxed{\frac{d\rho_{\rm app}}{d\sigma}=-(\ln 10)\,\mathrm{Var}_f(\tilde\rho)\ \le 0}$$

A change of rate-limiting step between steps of different $\tilde\rho_j$ makes the plot concave down.

## 4. Forward, reverse and equilibrium slopes

For one reversible elementary step $A\rightleftharpoons B$, the net rate vanishes at equilibrium. Hence $k_{+}[A]=k_{-}[B]$ and $K=k_+/k_-$. Taking logarithms and differentiating,

$$\boxed{\rho_+-\rho_-=\rho_{\rm eq}},\qquad \rho_{\rm eq}=\frac{d\log K}{d\sigma}.$$

A fixed concentration absorbed into $k_+$ or $k_-$ adds a constant to the logarithm and leaves the slopes unchanged.

The relation carries over to a reversible chain with steady-state intermediates. There $a_n=[A_n]/P_n$, and section 3 gives

$$J=k\left([A_0]-\frac{[A_n]}{P_n}\right).$$

The forward constant is $k$ and the reverse constant is $k/P_n$. Their apparent slopes differ by $d\log P_n/d\sigma$, the slope of the overall equilibrium constant. Since $\log P_n$ is linear in $\sigma$, the forward and reverse plots have the same curvature at each $\sigma$.

## 5. Two components: position, height and width of the bend

Take two components with slopes $\rho_1\ne\rho_2$ and let $\Delta\rho=\rho_1-\rho_2$. For a chain, read $\kappa_j$ and $\tilde\rho_j$ in place of $k_j$ and $\rho_j$. The two lines cross where $c_1+\rho_1\sigma=c_2+\rho_2\sigma$, which is at

$$\sigma_\times=\frac{c_2-c_1}{\rho_1-\rho_2}.$$

With $w$ and $1-w$ as the two shares, the variance is

$$\mathrm{Var}(\rho)=w(1-w)\,(\Delta\rho)^2 .$$

Four consequences follow.

1. **Largest curvature.** The product $w(1-w)$ has its maximum $1/4$ at $w=1/2$. The curvature is thus largest in magnitude at $\sigma_\times$, where it equals $(\ln 10)(\Delta\rho)^2/4$ with the sign of the case.
2. **Height.** At $\sigma_\times$ the two constants are equal. Parallel paths give $k=2k_1$, which lies $\log 2$ above the crossing point. Steps in series give $k=\kappa_1/2$, which lies $\log 2$ below it.
3. **Width.** The ratio of the shares is $10^{\pm\Delta\rho(\sigma-\sigma_\times)}$. When one share goes from $1/10$ to $9/10$, this ratio goes from $1/9$ to 9, and $\sigma$ changes by $2\log 9/|\Delta\rho|$.
4. **Total turn.** The curvature is the derivative of $\rho_{\rm app}$, so its integral over all $\sigma$ is the difference of the limiting slopes. For parallel paths the component with the larger slope dominates at large $\sigma$, and the integral is $+|\Delta\rho|$. For steps in series the one with the smaller slope limits there, and the integral is $-|\Delta\rho|$.

## 6. Parallel paths that contain chains

A path may itself be a chain. Its slope $\rho_i(\sigma)=d\log k_i/d\sigma$ then varies with $\sigma$. The first two results of section 2 use the local slope alone, so they still hold:

$$\rho_{\rm app}=\sum_iw_i\rho_i,\qquad \frac{dw_i}{d\sigma}=(\ln 10)\,w_i(\rho_i-\rho_{\rm app}).$$

The product rule now gives an extra term:

$$\frac{d\rho_{\rm app}}{d\sigma}=(\ln 10)\,\mathrm{Var}_w(\rho)+\sum_iw_i\frac{d\rho_i}{d\sigma}.$$

For each path that is a chain, section 3 supplies $d\rho_i/d\sigma=-(\ln 10)\,\mathrm{Var}_{f}(\tilde\rho)_i$, where the variance runs over the steps of path $i$. A path with one step has zero variance. Therefore

$$\boxed{\frac{d\rho_{\rm app}}{d\sigma}=(\ln 10)\Big[\mathrm{Var}_w(\rho)-\sum_iw_i\,\mathrm{Var}_f(\tilde\rho)_i\Big]}$$

The spread between paths bends the plot up, and the spread between the steps within a path bends it down. The sign of the sum depends on which is larger at the given $\sigma$.

## 7. Reading curvature from three substituents

Let $y(\sigma)=\log k$, and take three substituents at $\sigma_0-h$, $\sigma_0$ and $\sigma_0+h$. Taylor's theorem with the integral remainder gives

$$y(\sigma_0\pm h)=y(\sigma_0)\pm h\,y'(\sigma_0)+\int_0^h(h-t)\,y''(\sigma_0\pm t)\,dt .$$

Adding the two versions cancels the first-derivative terms. The distance of the middle point from the chord is

$$\delta=y(\sigma_0)-\frac{y(\sigma_0-h)+y(\sigma_0+h)}2=-\frac12\int_{-h}^{h}(h-|t|)\,y''(\sigma_0+t)\,dt .$$

The weight $h-|t|$ is not negative. A middle point below the chord, $\delta<0$, therefore proves that the plot is concave up somewhere between the outer substituents. It does not prove that it is concave up at $\sigma_0$.

Under the premises of section 1, the conclusions are:

- A middle point above the chord rules out a set of parallel one-step paths.
- A middle point below the chord rules out a single chain.

The premise of one common $\sigma$ is essential. Suppose a single step is linear in another substituent constant $\sigma'$ that is a curved function of $\sigma$. Then $\log k=c+\rho\,\sigma'(\sigma)$ has the curvature $\rho\,d^2\sigma'/d\sigma^2$, which can have either sign without any change of mechanism.

## 8. Illustration: a model solvolysis of 1-arylethyl chlorides

Let RCl be a 1-arylethyl chloride with a substituent on the aryl ring. The model has two paths to the solvolysis product:

- **Unimolecular path.** RCl ionises to R⁺ and Cl⁻ with constant $k_I$. The cation either recombines with chloride ($k_R$) or is captured by the solvent ($k_C$). Capture is irreversible.
- **Bimolecular path.** A solvent molecule displaces chloride directly, with constant $k_D$. This step is irreversible too.

An excess of dissolved chloride salt fixes the chloride concentration, and the solvent concentration is constant. All four constants are therefore first-order or pseudo-first-order. The cation is in a steady state. All values in the next table are assumed parameters of the model.

| Step | Constant at $\sigma=0$, in s⁻¹ | $\rho$ |
|---|---|---|
| Ionisation, $k_I$ | 10⁻⁴ | −5 |
| Recombination, $k_R$ | 5 × 10⁷ | 1 |
| Capture, $k_C$ | 10⁸ | 2.5 |
| Direct displacement, $k_D$ | 10⁻⁶ | 0.5 |

**Effective slopes.** The ionisation equilibrium has $\rho_{\rm eq}=\rho_I-\rho_R=$ −6.00. The two resistances of the unimolecular path belong to $\kappa_1=k_I$ and $\kappa_2=k_Ik_C/k_R$. Their slopes are $\tilde\rho_1=\rho_I=$ −5 and $\tilde\rho_2=\rho_I-\rho_R+\rho_C=$ −3.50.

**Shares.** Adding the resistances gives

$$k_U=\frac{k_Ik_C}{k_R+k_C},\qquad f=\frac{k_U}{\kappa_1}=\frac{k_C}{k_R+k_C}.$$

Here $f$ is the resistance share of ionisation. It is also the fraction of cations that the solvent captures. The observed constant is $k=k_U+k_D$, and the bimolecular share is $w=k_D/k$.

**Slope and curvature.** Sections 3 and 6 give

$$\rho_U=f\tilde\rho_1+(1-f)\tilde\rho_2,\qquad \rho_{\rm app}=(1-w)\rho_U+w\rho_D,$$

$$\frac{d\rho_{\rm app}}{d\sigma}=(\ln 10)\big[w(1-w)(\rho_U-\rho_D)^2-(1-w)f(1-f)(\tilde\rho_1-\tilde\rho_2)^2\big].$$

**The case $\sigma=0$ in steps.** The resistance share is $f=$ 0.667, so $\rho_U=$ −4.50. The bimolecular share is $w=$ 0.0148, so $\rho_{\rm app}=$ −4.43. The spread between the paths contributes 0.838 to the curvature, and the spread within the unimolecular path contributes −1.13. Their sum is −0.296, so the plot is concave down at this point.

The same formulas give the next table for substituents at an assumed spacing $h=$ 0.4.

| $\sigma$ | $k$ in s⁻¹ | $f$ | $w$ | $\rho_{\rm app}$ | $d\rho_{\rm app}/d\sigma$ |
|---|---|---|---|---|---|
| -0.4 | 0.00334 | 0.334 | 1.89 × 10⁻⁴ | −4.00 | −1.14 |
| 0 | 6.77 × 10⁻⁵ | 0.667 | 0.0148 | −4.43 | −0.296 |
| 0.4 | 2.47 × 10⁻⁶ | 0.888 | 0.641 | −1.42 | 14.9 |
| 0.8 | 2.52 × 10⁻⁶ | 0.969 | 0.996 | 0.479 | 0.262 |

The first two rows are concave down, because the limiting step of the unimolecular path is changing. The last two are concave up, because the bimolecular path is taking over.

The curvature passes through zero at $\sigma=$ 0.0233. The slope there is −4.43, which lies between $\tilde\rho_1$ and $\tilde\rho_2$ and equals neither. A tangent drawn at the inflection therefore does not give the $\rho$ of ionisation.

The observed constant has a minimum at $\sigma=$ 0.538, where the two paths balance: $(1-w)\rho_U=-w\rho_D$. The bimolecular share at this point is 0.907.

Finally, apply the three-point test to the first three rows. The middle point lies at $\delta=$ −0.128, below the chord, although the local curvature at $\sigma=0$ is negative. The concave-up region inside the interval outweighs the concave-down region, and the test reports the weighted sum.